# Multipole content of crystal-field multiplets, worked out for a 5d² doublet

## 1. Premises and conventions

I consider one magnetic ion on a site of cubic symmetry. A crystal-field multiplet is an $n$-fold degenerate level that carries one irreducible representation $\Gamma$ of the cubic group and is closed under time reversal $\Theta$. Its states have a definite spatial parity, so every operator acting inside it is even under inversion, and the rotation group $O$ suffices for the classification. A superscript $+$ or $-$ gives the parity under time reversal.

I write $\Gamma_1,\dots,\Gamma_5$ for $A_1,A_2,E,T_1,T_2$. Angular momenta are in units of $\hbar$. The operators I need are

$$O_{20}=\tfrac12(3J_z^2-\mathbf J^2),\qquad O_{22}=\tfrac{\sqrt3}{2}(J_x^2-J_y^2),\qquad O_{xy}=\tfrac{\sqrt3}{2}(J_xJ_y+J_yJ_x),$$

$$T_{xyz}=\tfrac{\sqrt{15}}{6}\,\overline{J_xJ_yJ_z}.$$

The bar is the sum over all six orderings. $O_{yz}$ and $O_{zx}$ follow from $O_{xy}$ by cyclic permutation. The magnetic moment is $-g\mu_B\mathbf J$, so the Zeeman energy is $+g\mu_B\mathbf B\cdot\mathbf J$.

The characters, with class sizes in the heading, are:

| | $E$ | $8C_3$ | $3C_2$ | $6C_4$ | $6C_2'$ |
|---|---|---|---|---|---|
| $\Gamma_1$ | 1 | 1 | 1 | 1 | 1 |
| $\Gamma_2$ | 1 | 1 | 1 | −1 | −1 |
| $\Gamma_3$ | 2 | −1 | 2 | 0 | 0 |
| $\Gamma_4$ | 3 | 0 | −1 | 1 | −1 |
| $\Gamma_5$ | 3 | 0 | −1 | −1 | 1 |

## 2. Counting operators by time parity

The Hermitian $n\times n$ matrices form a real space of dimension $n^2$. Removing the identity leaves $n^2-1$ operators. I now split them by time parity.

Inside the multiplet I write $\Theta=UK$, with $K$ complex conjugation and $U$ unitary. From $\Theta^2=UU^*=\eta$, with $\eta=+1$ for an even and $\eta=-1$ for an odd number of electrons, it follows that $U^T=\eta U$.

A Hermitian $A$ has $A^*=A^T$. Its time parity $\epsilon=\pm1$ is defined by $\Theta A\Theta^{-1}=\epsilon A$, which reads $UA^T=\epsilon AU$. For the matrix $M=AU$ this gives

$$M^T=U^TA^T=\eta\,UA^T=\eta\epsilon\,M .$$

So $M$ is symmetric when $\eta\epsilon=1$ and antisymmetric when $\eta\epsilon=-1$.

A rotation acts as $A\to DAD^\dagger$. It commutes with $\Theta$, hence $UD^*=DU$, or $U=DUD^T$. Therefore

$$M\to DAD^\dagger U=DAD^\dagger DUD^T=DMD^T .$$

$M$ transforms as a tensor in $\Gamma\otimes\Gamma$, and its symmetric and antisymmetric parts have the characters

$$\chi_{S}(R)=\tfrac12[\chi(R)^2+\chi(R^2)],\qquad \chi_{A}(R)=\tfrac12[\chi(R)^2-\chi(R^2)] .$$

For an even electron number, the time-even operators belong to the symmetric square and the time-odd ones to the antisymmetric square. For an odd electron number the two are exchanged.

### The quartet $\Gamma_8$

$\Gamma_8$ is the restriction of angular momentum $3/2$ to the cubic double group, with $\chi(\theta)=\sin 2\theta/\sin(\theta/2)$. In the class order of the table, $\chi(R)=(4,-1,0,0,0)$. Doubling the rotation angle gives $\chi(R^2)=(4,1,-4,0,-4)$; the entries $-4$ come from a rotation by $2\pi$.

Here $\eta=-1$, so the even operators have

$$\chi_A=(6,0,2,0,2)=\Gamma_1+\Gamma_3+\Gamma_5,$$

and the odd ones have

$$\chi_S=(10,1,-2,0,-2)=\Gamma_2+2\Gamma_4+\Gamma_5 .$$

Without the identity this is $5+10=15=4^2-1$ operators. To name them I use the pseudospin $3/2$ that the quartet carries. Its tensors have ranks 1, 2 and 3, with time parity $(-1)^{\text{rank}}$:

| Rank | Number | Cubic content |
|---|---|---|
| 1, dipoles | 3 | $\Gamma_4^-$ |
| 2, quadrupoles | 5 | $\Gamma_3^++\Gamma_5^+$ |
| 3, octupoles | 7 | $\Gamma_2^-+\Gamma_4^-+\Gamma_5^-$ |

$\Gamma_4^-$ occurs twice. Symmetry alone therefore allows the two triplets to mix, and the split into dipole and octupole refers to the pseudospin.

### The doublet $\Gamma_3$

For an even electron number $\eta=+1$. With $\chi(R)=(2,-1,2,0,0)$ and $\chi(R^2)=(2,-1,2,2,2)$ I get

$$\chi_S=(3,0,3,1,1)=\Gamma_1+\Gamma_3,\qquad \chi_A=(1,1,1,-1,-1)=\Gamma_2 .$$

The three operators besides the identity are a $\Gamma_3^+$ pair and one $\Gamma_2^-$ singlet. The pair has the symmetry of $(O_{20},O_{22})$ and the singlet that of $T_{xyz}$. Neither $\Gamma_4$ nor $\Gamma_5$ occurs, so $\mathbf J$ and the quadrupoles $O_{yz},O_{zx},O_{xy}$ have zero matrix elements inside the doublet.

## 3. The J = 2 ion

I model Re⁵⁺ (5d²) in Ba₂YReO₆ by a $J=2$ level in a cubic field, with the doublet below the triplet. This level order is a premise of the model. The characters of $J=2$ are $(5,-1,1,-1,1)=\Gamma_3+\Gamma_5$.

The doublet has the symmetry of $x^2-y^2$ and $3z^2-r^2$:

$$|v\rangle=\tfrac{1}{\sqrt2}(|2\rangle+|{-2}\rangle),\qquad |u\rangle=|0\rangle .$$

The triplet consists of $|1\rangle$, $|{-1}\rangle$ and $|t\rangle=\frac1{\sqrt2}(|2\rangle-|{-2}\rangle)$. Since each representation occurs once, Schur's lemma makes any cubic, time-even Hamiltonian a constant plus $\Delta P_5$, where $P_5$ projects on the triplet. To have it in terms of $\mathbf J$, I evaluate $J_x^4+J_y^4+J_z^4$ on one state of each level.

- On $|u\rangle$, $J_z^4$ gives 0. The vector $J_x^2|u\rangle=3|u\rangle+\sqrt3\,|v\rangle$ has squared norm 12, and so has $J_y^2|u\rangle$. The sum is 24.
- On $|t\rangle$, $J_z^4$ gives 16, and $J_x^2|t\rangle=J_y^2|t\rangle=|t\rangle$. The sum is 18.

Hence

$$P_5=4-\tfrac16(J_x^4+J_y^4+J_z^4).$$

### Projected multipoles

I use Pauli matrices $\tau_x,\tau_y,\tau_z$ in the ordered basis $(|v\rangle,|u\rangle)$. The ladder operators satisfy $J_\pm^2|0\rangle=2\sqrt6\,|{\pm2}\rangle$.

**$O_{20}$.** With $\mathbf J^2=6$, its value is $\frac12(12-6)=3$ on $|v\rangle$ and $-3$ on $|u\rangle$.

**$O_{22}$.** From $J_x^2-J_y^2=\frac12(J_+^2+J_-^2)$,

$$O_{22}|u\rangle=\tfrac{\sqrt3}{4}\,2\sqrt6\,(|2\rangle+|{-2}\rangle)=3|v\rangle .$$

**$O_{xy}$.** From $Q\equiv J_xJ_y+J_yJ_x=\frac{1}{2i}(J_+^2-J_-^2)$,

$$Q|u\rangle=-2\sqrt3\,i\,|t\rangle,\qquad O_{xy}|u\rangle=-3i\,|t\rangle,\qquad O_{xy}|v\rangle=0 .$$

The last result is zero because the two contributions to $|0\rangle$ cancel. $O_{xy}$ thus leads out of the doublet.

**$T_{xyz}$.** Four of the six orderings sum to $QJ_z+J_zQ$. The other two are

$$J_xJ_zJ_y+J_yJ_zJ_x=J_zQ+i(J_x^2-J_y^2).$$

Since $[J_z,Q]=-2i(J_x^2-J_y^2)$, the right side equals $\frac12(J_zQ+QJ_z)$. Hence

$$T_{xyz}=\tfrac{\sqrt{15}}{4}(J_zQ+QJ_z).$$

With $J_z|v\rangle=2|t\rangle$ and $J_z|u\rangle=0$, the element is $\langle v|T_{xyz}|u\rangle=\frac{\sqrt{15}}4\cdot2\cdot(-2\sqrt3\,i)=-3\sqrt5\,i$.

Collecting the projections:

$$O_{20}\to3\tau_z,\qquad O_{22}\to3\tau_x,\qquad T_{xyz}\to3\sqrt5\,\tau_y .$$

$T_{xyz}$ has no elements elsewhere in $J=2$: the products $\Gamma_3\otimes\Gamma_5=\Gamma_4+\Gamma_5$ and $\Gamma_5\otimes\Gamma_5=\Gamma_1+\Gamma_3+\Gamma_4+\Gamma_5$ do not contain $\Gamma_2$.

## 4. Landau invariants and induced moments

In this section the operator symbols stand for thermal averages. A term in the free energy must be invariant under $O$ and even under time reversal. The field $\mathbf B$ transforms as $\Gamma_4^-$, like $\mathbf J$. I look for terms linear in a $\Gamma_5^+$ quadrupole and linear in the field:

$$I_1=T_{xyz}(O_{yz}B_x+O_{zx}B_y+O_{xy}B_z),$$

$$I_2=O_{yz}(J_yB_z+J_zB_y)+O_{zx}(J_zB_x+J_xB_z)+O_{xy}(J_xB_y+J_yB_x).$$

Both contain two time-odd factors, so they are time-even. The group $O$ is generated by the cyclic permutation of the axes and by $C_{4z}$. The permutation leaves both terms unchanged. Under $C_{4z}$, with $x\to y$ and $y\to-x$,

$$O_{xy}\to-O_{xy},\quad O_{yz}\to-O_{zx},\quad O_{zx}\to O_{yz},\quad T_{xyz}\to-T_{xyz}.$$

The bracket in $I_1$ changes sign together with $T_{xyz}$, so $I_1$ is invariant. In $I_2$ the $O_{xy}$ term goes into itself and the other two are exchanged, so $I_2$ is invariant as well.

With $F=\frac a2T_{xyz}^2+\lambda I_1$ and $a>0$, minimisation for $\mathbf B\parallel z$ gives

$$T_{xyz}=-\frac{\lambda}{a}\,O_{xy}B_z .$$

What $O_{xy}$ order does in a field now depends on the direction:

- **$\mathbf B\parallel z$:** the octupole $T_{xyz}$ is induced through $I_1$. The dipole $J_z$ is induced by the field itself, through the invariant $\mathbf J\cdot\mathbf B$. A $C_{4z}$ rotation reverses $O_{xy}$ and keeps $J_z$ and $B_z$, so $J_z$ depends on $O_{xy}$ through even powers. $J_x$ and $J_y$ stay zero, because $C_{2z}$ is preserved and reverses them.
- **$\mathbf B\parallel x$:** $I_2$ allows a transverse dipole $J_y\propto O_{xy}B_x$.

Both ingredients are needed for $T_{xyz}$ when $\mathbf B\parallel z$. Without the field, time reversal forbids it. Without the quadrupole, $C_{4z}$ does.

## 5. The coefficient from the five-level ion

I represent the $O_{xy}$ order by a molecular field $k$ acting on the ion, and set $h=g\mu_BB_z$:

$$\mathcal H=\Delta P_5+hJ_z-kO_{xy}.$$

**Levels.** From Section 3, $\langle v|\mathcal H|t\rangle=2h$ and $\langle u|\mathcal H|t\rangle=-3ik$. With $W^2=4h^2+9k^2$ (not both fields zero), $|t\rangle$ couples to one combination of the doublet,

$$|b\rangle=\frac{2h|v\rangle-3ik|u\rangle}{W},$$

with matrix element $W$. The orthogonal combination $|d\rangle$ stays at energy 0. The pair $(|b\rangle,|t\rangle)$ has the matrix $\begin{pmatrix}0&W\\W&\Delta\end{pmatrix}$, hence

$$E_\mp=\tfrac12(\Delta\mp s),\qquad s=\sqrt{\Delta^2+4W^2}.$$

The weight of $|b\rangle$ is $p=\frac12(1+\Delta/s)$ in the lower state and $1-p$ in the upper one.

The states $|{\pm1}\rangle$ form a separate block. There $J_z=\pm1$, and $J_-^2|1\rangle=6|{-1}\rangle$ gives $O_{xy}$ an off-diagonal element of modulus $3\sqrt3/2$. The energies are $\Delta\pm r$ with $r=\sqrt{h^2+27k^2/4}$.

**Partition function.** With $\beta=1/k_BT$,

$$Z=1+e^{-\beta E_-}+e^{-\beta E_+}+2e^{-\beta\Delta}\cosh\beta r .$$

**Octupole.** For amplitudes $b_v,b_u$, $\langle\tau_y\rangle=2\,\mathrm{Im}(b_v^*b_u)$, so $\langle b|\tau_y|b\rangle=-12hk/W^2$. Since $\tau_y$ is traceless on the doublet, $|d\rangle$ has the opposite value. Summing with Boltzmann weights,

$$\langle T_{xyz}\rangle=-\frac{36\sqrt5\,hk}{W^2}\;\frac{p\,e^{-\beta E_-}+(1-p)e^{-\beta E_+}-1}{Z}.$$

**Dipole and quadrupole.** With $F=-k_BT\ln Z$, $\langle J_z\rangle=\partial F/\partial h$ and $\langle O_{xy}\rangle=-\partial F/\partial k$:

$$\langle J_z\rangle=-\frac hZ\left[\frac8s\left(e^{-\beta E_-}-e^{-\beta E_+}\right)+\frac{2e^{-\beta\Delta}\sinh\beta r}{r}\right],$$

$$\langle O_{xy}\rangle=\frac kZ\left[\frac{18}s\left(e^{-\beta E_-}-e^{-\beta E_+}\right)+\frac{27e^{-\beta\Delta}\sinh\beta r}{2r}\right].$$

**Weak fields.** To first order in $W^2$, $E_-=-W^2/\Delta$, $E_+=\Delta+W^2/\Delta$ and $1-p=W^2/\Delta^2$. With $x=\beta\Delta$, the numerator of the second fraction in $\langle T_{xyz}\rangle$ becomes $(W^2/\Delta^2)(x-1+e^{-x})$, and $Z\to2+3e^{-x}$. The factor $W^2$ cancels:

$$\langle T_{xyz}\rangle=-36\sqrt5\,\frac{hk}{\Delta^2}\,\frac{x-1+e^{-x}}{2+3e^{-x}} .$$

This is the bilinear law that $I_1$ demands, now with its coefficient.

**Weak fields and $k_BT\ll\Delta$.** To leading order the last fraction is $x/2$, and the averages reduce to

$$\langle T_{xyz}\rangle=-\frac{18\sqrt5\,hk}{\Delta\,k_BT},\qquad \langle J_z\rangle=-\frac{4h}{\Delta},\qquad \langle O_{xy}\rangle=\frac{9k}{\Delta}.$$

Eliminating $k$ gives $\langle T_{xyz}\rangle=-2\sqrt5\,g\mu_BB_z\langle O_{xy}\rangle/k_BT$, so $\lambda/a=2\sqrt5\,g\mu_B/k_BT$. On the doublet $T_{xyz}^2=45$, so its response to a conjugate field is $45/k_BT=1/a$. Therefore

$$\lambda=\frac{2g\mu_B}{9\sqrt5}.$$

The gap has dropped out of $\lambda$. It enters through the size of $\langle O_{xy}\rangle$ that a given $k$ produces.

## 6. Numerical illustration

For the model of Re⁵⁺ in Ba₂YReO₆ I take a temperature of 20 K and a field of 5 T along $z$. The assumed model parameters are a gap $\Delta$ of 20 meV, a $g$ factor of 0.5 and a molecular field $k$ of 0.5 meV. The results below belong to this model.

The Zeeman parameter is $h$ = 0.145 meV, the thermal energy is 1.72 meV, and $x$ = 11.6. The full formulas of Section 5 give:

| Average | Value |
|---|---|
| $\langle O_{xy}\rangle$ | 0.230 |
| $\langle J_z\rangle$ | −0.0296 |
| $\langle T_{xyz}\rangle$ | −0.0766 |

The weak-field formula with its full $x$ dependence gives $\langle T_{xyz}\rangle$ = −0.0772. The magnetic moment along the field is $-g\langle J_z\rangle$ = 0.0148 $\mu_B$. Measured against the largest eigenvalue $3\sqrt5$, the induced octupole reaches 1.14 percent. Reversing either $B_z$ or $k$ reverses the sign of $\langle T_{xyz}\rangle$; reversing both restores it.